# GTO turn-off gain and maximum controllable current

## 1. Structure and conventions

Layers from top to bottom: p⁺ anode emitter, n-base, p-base, n⁺ cathode finger.

- Junction $J_1$: anode emitter / n-base.
- Junction $J_2$: n-base / p-base.
- Junction $J_3$: p-base / cathode finger.
- Anode shorts: n⁺ regions that connect the anode metal directly to the n-base.

The four layers form two coupled transistors. The pnp consists of anode emitter, n-base and p-base. The npn consists of cathode finger, p-base and n-base. Each has $J_2$ as its collector junction.

Signs during turn-off, all three currents counted positive:

- $I_A$ enters at the anode.
- $I_K$ leaves at the cathode.
- $I_G$ leaves at the gate, so holes are extracted from the p-base.

Current conservation gives

$$I_A = I_K + I_G. \tag{1}$$

The turn-off gain in use is $G = I_A/I_G$. The task is to find the largest $G$ that still turns the device off, then the largest $I_G$ that the finger admits. Their product is the maximum controllable anode current.

## 2. Premises

**P1. Gains.** A fraction $\alpha_n$ of the steady cathode current reaches $J_2$ as electrons when the npn is in its active mode. The net hole current through $J_2$ into the p-base is $\alpha_p I_A$. Both gains lie between 0 and 1 and are constant during turn-off. They do not depend on current density or anode voltage.

**P2. Fast pnp.** The hole current at $J_2$ follows $I_A$ without delay. Leakage and displacement currents are set to zero.

**P3. Load.** While $J_2$ is saturated, the load fixes $I_A$. Once $J_2$ leaves saturation, the circuit lets $I_A$ follow the stored charge.

**P4. Finger.** The cathode finger has width $w$ and length $L$, with gate contacts along both long edges. The p-base beneath it has uniform sheet resistance $\rho_s$ wherever carriers have been cleared. Current flow is the same in every cross-section along $L$.

**P5. Squeezing.** Extraction clears the finger from its edges inwards. The remaining conducting zone is centred, has width $b$, and shrinks from $w$ towards zero by the end of storage. All extracted holes come from this zone.

**P6. Gate limit.** The reverse voltage on $J_3$ may nowhere exceed its breakdown voltage $V_{GK}$. Gate metal and gate contacts have no voltage drop.

## 3. What the anode shorts do

Let a fraction $s$ of the anode current pass through the shorts, with $s$ constant during turn-off. The current through $J_1$ is then $(1-s)I_A$. If the pnp without shorts has gain $\alpha_0$, the hole current reaching $J_2$ is $\alpha_0(1-s)I_A$. By the definition in P1,

$$\alpha_p = (1-s)\,\alpha_0. \tag{2}$$

The shorts conduct electrons from the n-base to the anode metal and inject no holes. They therefore lower $\alpha_p$ and leave $\alpha_n$ as it was.

## 4. Static condition for desaturation

The current crossing $J_2$ is $I_A$. Holes carry $\alpha_p I_A$ of it, so electrons must carry the remaining $(1-\alpha_p)I_A$.

In active mode the npn can deliver the electron current $\alpha_n I_K$. Compare supply and demand:

- $\alpha_n I_K > (1-\alpha_p)I_A$: supply exceeds demand, carriers pile up, and $J_2$ is saturated.
- $\alpha_n I_K = (1-\alpha_p)I_A$: edge of saturation.
- $\alpha_n I_K < (1-\alpha_p)I_A$: the npn cannot sustain the load current, and saturation cannot persist.

Insert (1) into the third case:

$$\alpha_n(I_A-I_G) < (1-\alpha_p)I_A .$$

Collect the terms in $I_A$:

$$(\alpha_n+\alpha_p-1)\,I_A < \alpha_n I_G. \tag{3}$$

With $I_G=0$, the first case reads $\alpha_n+\alpha_p>1$. This is the condition for a latched on-state without gate current, and it is assumed from here on. The bracket in (3) is then positive, so division preserves the inequality:

$$\boxed{\;\frac{I_A}{I_G} < \beta_{\rm off},\qquad \beta_{\rm off}=\frac{\alpha_n}{\alpha_n+\alpha_p-1}\;} \tag{4}$$

Three consequences:

1. The numerator exceeds the denominator by $1-\alpha_p>0$. Hence $\beta_{\rm off}>1$.
2. Differentiation gives
$$\frac{1}{\beta_{\rm off}}\frac{\partial\beta_{\rm off}}{\partial\alpha_p} = -\frac{1}{\alpha_n+\alpha_p-1}. \tag{5}$$
Lowering $\alpha_p$ raises the gain, and the relative effect grows as the sum of the gains approaches 1.
3. Inserting (2) in the latching condition bounds the shorted fraction:
$$s < \frac{\alpha_n+\alpha_0-1}{\alpha_0}. \tag{6}$$
Beyond this bound the model device does not stay latched without gate current.

## 5. Why the condition is sufficient

Condition (4) excludes a steady saturated state. It remains to show that the charge reaches the edge of saturation in finite time, and that the anode current then collapses instead of settling at a new value.

### Charge balance

Let $Q$ be the excess hole charge in the p-base, matched by an equal electron charge. In active mode two times describe it:

- $Q/\tau_t$ is the electron current collected at $J_2$.
- $Q/\tau_r$ is the hole loss by recombination. Hole injection into the cathode is set to zero.

The steady cathode current is the sum of the two, so

$$\alpha_n=\frac{1/\tau_t}{1/\tau_t+1/\tau_r}
\quad\Longrightarrow\quad
\frac{\tau_t}{\tau_r}=\frac{1-\alpha_n}{\alpha_n}. \tag{7}$$

The charge needed to carry the electron current $(1-\alpha_p)I_A$ is

$$Q_e=(1-\alpha_p)\,\tau_t I_A. \tag{8}$$

In saturation there is additional charge $Q_x=Q-Q_e>0$. It is taken to decay with a constant lifetime $\tau_s$.

Holes enter through $J_2$, leave through the gate, and are lost from both parts of the charge:

$$\frac{dQ}{dt}=\alpha_p I_A-I_G-\frac{Q_e}{\tau_r}-\frac{Q_x}{\tau_s}.$$

By (7) and (8), the third term equals $(1-\alpha_n)(1-\alpha_p)I_A/\alpha_n$. The coefficient of $I_A$ becomes

$$\alpha_p-\frac{(1-\alpha_n)(1-\alpha_p)}{\alpha_n}
=\frac{\alpha_n+\alpha_p-1}{\alpha_n}=\frac1{\beta_{\rm off}} .$$

Thus

$$\frac{dQ}{dt}=\frac{I_A}{\beta_{\rm off}}-I_G-\frac{Q_x}{\tau_s}. \tag{9}$$

The weight of the anode current in the charge balance is the reciprocal of the gain limit in (4).

### Storage phase

The load fixes $I_A$, so $Q_e$ is constant and $dQ/dt=dQ_x/dt$. Before turn-off, $I_G=0$ and the state is steady. Equation (9) then gives $Q_x(0)=\tau_s I_A/\beta_{\rm off}$.

At $t=0$ the gate current steps to a constant $I_G$. The solution of (9) with this initial value is

$$Q_x(t)=\tau_s\left(\frac{I_A}{\beta_{\rm off}}-I_G\right)+\tau_s I_G\,e^{-t/\tau_s}. \tag{10}$$

- If $G>\beta_{\rm off}$, $Q_x$ tends to a positive constant. The device stays latched.
- If $G=\beta_{\rm off}$, $Q_x$ tends to zero but does not reach it in finite time.
- If $G<\beta_{\rm off}$, $Q_x$ reaches zero at the storage time
$$t_s=\tau_s\ln\frac{1}{1-G/\beta_{\rm off}}. \tag{11}$$

The storage time grows without bound as $G$ approaches $\beta_{\rm off}$ from below. The limit in (4) is therefore a strict upper bound.

### Fall phase

Now $Q_x=0$ and $Q=Q_e$. By P3, $I_A$ follows the charge through (8). Write $T=(1-\alpha_p)\tau_t$. Equation (9) becomes

$$T\,\frac{dI_A}{dt}=\frac{I_A}{\beta_{\rm off}}-I_G. \tag{12}$$

The right side is negative at the start, because $G<\beta_{\rm off}$. As $I_A$ falls, it becomes more negative. The current accelerates downwards and cannot settle.

Take $1<G<\beta_{\rm off}$, where $G$ is the gain at the start of the fall. With $g=I_A/I_G$, separation of variables gives the time until $I_A=I_G$:

$$t_f=T\int_1^G\frac{dg}{1-g/\beta_{\rm off}}
=\beta_{\rm off}T\,\ln\frac{\beta_{\rm off}-1}{\beta_{\rm off}-G}. \tag{13}$$

At this instant (1) gives $I_K=0$. From here on $J_3$ blocks, and the gate carries the whole anode current, $I_G=I_A$. The hole balance reads

$$\frac{dQ}{dt}=-(1-\alpha_p)I_A-\frac{Q}{\tau_r}
=-\frac{Q}{\tau_t}-\frac{Q}{\tau_r}=-\frac{Q}{\alpha_n\tau_t}. \tag{14}$$

Charge and anode current decay exponentially to zero. Under the premises, $G<\beta_{\rm off}$ is thus sufficient for turn-off as well as necessary.

## 6. Largest gate current of one finger

### Lateral voltage drop

By mirror symmetry each gate edge takes $I_G/2$. Let $x$ be the distance from one finger edge towards the centre. Between the edge and the conducting zone, $0<x<(w-b)/2$, no holes are added (P5). The lateral current there is constant.

A strip of length $dx$ in the direction of flow and breadth $L$ has resistance $\rho_s\,dx/L$. The drop from the conducting zone to the gate edge is

$$\Delta V=\int_0^{(w-b)/2}\frac{\rho_s}{L}\,\frac{I_G}{2}\,dx
=\frac{\rho_s (w-b)}{4L}\,I_G. \tag{15}$$

One factor 2 comes from the division of the current between two edges. The other comes from the path, which is at most half the finger width.

### Breakdown limit

Take the cathode finger as zero potential. In the conducting zone $J_3$ is forward biased, and the p-base there is treated as an equipotential at $V_c\ge0$. At the gate edge the base potential is $V_c-\Delta V$. The reverse voltage on $J_3$ at the edge is therefore

$$V_R=\Delta V-V_c. \tag{16}$$

The base potential rises linearly from the edge to the zone, so the edge has the largest reverse voltage. P6 demands $V_R\le V_{GK}$. With (15),

$$I_G\le\frac{4\,(V_{GK}+V_c)\,L}{\rho_s\,(w-b)}. \tag{17}$$

The right side decreases as $b$ decreases. A constant gate current must satisfy the bound throughout the squeeze, and the tightest case is $b\to0$:

$$I_G\le\frac{4\,(V_{GK}+V_c)\,L}{\rho_s w}.$$

Setting $V_c=0$ reduces the bound by the factor $1/(1+V_c/V_{GK})$. A gate current that meets the reduced bound also meets the full one. The design limit is therefore taken as

$$I_{G,\max}=\frac{4V_{GK}L}{\rho_s w}. \tag{18}$$

## 7. Maximum controllable current

Condition (4) requires $I_A<\beta_{\rm off}I_G$, and (18) requires $I_G\le I_{G,\max}$. Together they give $I_A<I_{A,\max}$ with

$$\boxed{\;I_{A,\max}=\beta_{\rm off}\,\frac{4V_{GK}L}{\rho_s w}
=\frac{\alpha_n}{\alpha_n+(1-s)\alpha_0-1}\;\frac{4V_{GK}L}{\rho_s w}\;} \tag{19}$$

Conversely, for any $I_A$ between $I_{G,\max}$ and $I_{A,\max}$, the choice $I_G=I_{G,\max}$ satisfies $1<G<\beta_{\rm off}$. Section 5 then shows that the current turns off.

Divide by the finger area $wL$ to obtain the corresponding mean current density:

$$J_{\max}=\frac{4\beta_{\rm off}V_{GK}}{\rho_s w^2}. \tag{20}$$

The length cancels. At fixed $\beta_{\rm off}$, $V_{GK}$ and $\rho_s$, halving the finger width doubles $I_{A,\max}$ per finger and quadruples $J_{\max}$.

For $N$ identical fingers that share anode and gate current equally, the total limit is $N I_{A,\max}$.

## 8. Illustration: one finger of an anode-shorted silicon GTO

The device is a model. All parameters in the table are assumed.

| Quantity | Symbol | Assumed value |
|---|---|---|
| npn gain | $\alpha_n$ | 0.9 |
| pnp gain without shorts | $\alpha_0$ | 0.6 |
| shorted current fraction | $s$ | 0.5 |
| finger width | $w$ | 0.3 mm |
| finger length | $L$ | 3 mm |
| p-base sheet resistance | $\rho_s$ | 400 Ω per square |
| gate-cathode breakdown voltage | $V_{GK}$ | 20 V |
| forward voltage in the zone | $V_c$ | 0.8 V |
| lifetime of the saturation charge | $\tau_s$ | 5 µs |
| p-base transit time | $\tau_t$ | 0.1 µs |

**Gains.** Equation (2) gives $\alpha_p=$ 0.300. The sum $\alpha_n+\alpha_p=$ 1.20 exceeds 1, so the device latches. Equivalently, $s$ lies below the bound (6), which is 0.833. Equation (4) gives $\beta_{\rm off}=$ 4.50.

**Gate limit.** Equation (18) gives $I_{G,\max}=$ 2.00 A. Retaining $V_c$ would raise this bound by 4.00 percent.

**Anode limit.** Equation (19) gives

$I_{A,\max}=$ **9.00 A** per finger,

and (20) gives $J_{\max}=$ 1000 A/cm².

**Effect of the shorts.** With $s=0$ and the other parameters unchanged, $\beta_{\rm off}$ would be 1.80 and the anode limit 3.60 A. The shorts raise the limit by a factor of 2.50.

**A turn-off event.** Let the finger carry $I_A=$ 6 A, and let the gate extract $I_{G,\max}$. Then:

- The gain in use is $G=$ 3.00, below $\beta_{\rm off}$, so the current is controllable.
- At full squeeze, (15) and (16) give an edge voltage $V_R=$ 19.2 V, below $V_{GK}$.
- The storage time (11) is 5.49 µs.
- The anode current then falls to the gate current within 0.267 µs by (13).
- The remaining current decays with the time constant $\alpha_n\tau_t=$ 0.0900 µs by (14).

Without the shorts, the same anode current would exceed the limit of 3.60 A. The reduced $\alpha_p$ is what brings this current into the controllable range of the model finger.